Forward-Jump Enhancement of a Doubly Charged Vacancy in a Strong Field

**Problem**

An oxygen vacancy in a high-k oxide carries the charge q = +2e relative to the perfect lattice. It can jump to a neighbouring oxygen site at the distance a = 0.26 nm. A uniform macroscopic field F = 5 MV/cm points along the jump, and the temperature is T = 300 K. By what factor does the field raise the rate of the forward jump, compared with the rate of the same jump at zero field?

The temperature, the charge state and the jump path are held fixed in this comparison. The positive vacancy moves along the field; the oxygen ion that fills it moves the opposite way. The product qFa is an energy in Gaussian and in SI units alike, so the work can be done in eV, nm and V/nm, with 5 MV/cm = 0.50 V/nm.

**A tempting solution**

A charge 2e that moves 0.26 nm along a field of 0.50 V/nm gains the energy

qFa = 2 × 0.50 × 0.26 eV = 0.26 eV.

Thermally activated rates contain exp(−W/kT), where W is the barrier and k is Boltzmann's constant. If the field supplies 0.26 eV, the barrier seems to fall by 0.26 eV. With kT = 0.025852 eV the rate would then rise by

exp(0.26/0.025852) ≈ 23 300.

**Where it goes wrong**

The energy gain is right, but it belongs to the whole jump. The rate is set by the energy of the saddle point relative to the starting well. When the vacancy reaches the saddle it has covered part of the distance, and the field has done part of the work. The rest is done on the way down, after the jump has been decided.

The number 23 300 does have a meaning: it is the ratio of the forward rate to the backward rate in the field. The field speeds up one and slows down the other, and the ratio contains both changes. The question asks about one of them. What remains is to find how the work divides between the two sides of the saddle.

**The share of the work, from symmetry**

Let W₊(F) be the barrier for the jump from site 0 to site a, and let W_r(F) be the barrier for the return from site a to site 0. Both jumps cross the same saddle, of energy E_s:

W₊ = E_s − E₀,  W_r = E_s − E_a.

Subtraction removes the saddle energy:

W₊(F) − W_r(F) = E_a − E₀ = −qFa.  (1)

The last equality needs equivalent end sites. The fluorite structure, which is that of cubic hafnium oxide, provides them. Pure hafnium oxide is cubic only at very high temperature and monoclinic at 300 K, so this structure is an idealization here. In quarters of the cubic cell edge, the metal ions sit at (0,0,0), (0,2,2), (2,0,2) and (2,2,0), and the oxygen ions at all points whose three coordinates are 1 or 3. The jump from (1,1,1) to (3,1,1) has its midpoint at (2,1,1). Inversion through this point sends (x,y,z) to (4−x, 2−y, 2−z). Modulo 4, an odd coordinate stays odd, so oxygen sites go to oxygen sites. The metal sites are exchanged in pairs: (0,0,0) with (0,2,2), and (2,0,2) with (2,2,0). The midpoint is therefore an inversion centre of the crystal, and it exchanges the two ends of the jump.

The energy of a vacancy at rest on a site consists of −qF times its position and a part due to the polarization of its surroundings. For a field along the jump, a half-turn about an axis through the site and perpendicular to the field maps the site's surroundings onto themselves and reverses F. The polarization part is thus even in F. Inversion shows that it is the same at both ends, so it cancels in E_a − E₀, and (1) follows.

Inversion also turns the return jump in the field F into the forward jump in the field −F:

W_r(F) = W₊(−F).

Inserted in (1), this gives

W₊(F) − W₊(−F) = −qFa.

Any function of F is the sum of an odd part, [W₊(F) − W₊(−F)]/2, and an even part, [W₊(F) + W₊(−F)]/2. Hence

odd part of W₊ = −qFa/2,

W₊(F) = W₀ − qFa/2 + δ(F),  δ(F) = δ(−F),  δ(0) = 0.  (2)

If the path has a single saddle, symmetry puts it halfway at zero field, and half the work counts to first order. This case is assumed below. If the barrier is smooth in F, the correction δ begins with F². Two equal saddles on either side of a dip at the midpoint would also respect the symmetry, but δ would then contain a term proportional to |F|, and half the work would no longer give the leading change of the barrier.

The half-turn about the starting site settles the backward jump, from site 0 to site −a. It turns this jump in the field F into the forward jump in the field −F, so its barrier is

W₋(F) = W₊(−F) = W₀ + qFa/2 + δ(F).

**From the barrier to the rate**

In classical transition-state theory, the rate is the thermal flux through the saddle, divided by the population of the well. The model has one coordinate x, a mass m and a potential U(x). The mean outward velocity, with inward motion counted as zero, is

√(m/2πkT) ∫₀^∞ v exp(−mv²/2kT) dv = √(m/2πkT) · kT/m = √(kT/2πm).

The probability density at the saddle is exp(−U_s/kT) divided by the integral of exp(−U/kT) over the well. Therefore

Γ = √(kT/2πm) exp(−U_s/kT) / ∫ exp(−U/kT) dx.  (3)

If kT is small compared with the barrier, the integral comes from the bottom of the well, where U ≈ U_w + Kx²/2 with x measured from the minimum. It equals exp(−U_w/kT) √(2πkT/K), and (3) becomes

Γ = ν exp(−W/kT),  ν = (1/2π) √(K/m).

To leading order, δ and the change of ν are dropped. The barrier W₀ and the frequency ν then cancel in the ratio:

Γ₊(F)/Γ(0) = exp(u),  u = qFa/(2kT).  (4)

The backward jump has the factor exp(−u), so Γ₊/Γ₋ = exp(2u). This is the quantity that the tempting solution calculated. It keeps its value when δ is restored, because δ is the same for both directions.

**The number**

The barrier lowering is half the work:

qFa/2 = 0.26 eV / 2 = 0.13 eV,

u = 0.13/0.025852 = 5.029,

Γ₊(F)/Γ(0) = exp(5.029) ≈ 153.

The leading-order answer is an enhancement near 150. At the same order, the backward rate falls to 0.0065 of its zero-field value, and the ratio of the two factors, taken before rounding, is again about 23 300.

Since the exponent is near 5, a relative error in F, a or q is multiplied by about 5 in the result. A field that is higher by 1 percent raises the enhancement by about 5 percent, so the third digit of 153 has little practical weight.

**Weak field and strong field**

On a line of equivalent sites, the mean drift velocity is the jump length times the difference of the two rates. With δ and the change of ν neglected,

v = a(Γ₊ − Γ₋) = aΓ(0)[exp(u) − exp(−u)] = 2aΓ(0) sinh u.

For u ≪ 1, sinh u ≈ u, and

v ≈ 2aΓ(0) · qFa/(2kT) = a²Γ(0) qF/kT.

At zero field the vacancy jumps to each side at the rate Γ(0). Its mean square displacement grows as 2Γ(0)a²t, and by definition this is 2Dt, so D = a²Γ(0). The mobility is then v/F = qD/kT, which is the Einstein relation.

Here u is about 5, far outside this regime. The linear law would give v = 10.1 aΓ(0), while the full expression gives 153 aΓ(0). At this order, a mobility taken from weak-field diffusion would underestimate the drift by a factor of about 15.

**A second trap: the local field**

In a dielectric, the field at an ion differs from the macroscopic field. For relative permittivity 20, the Lorentz expression gives the factor (20 + 2)/3 = 7.33. Multiplying the lowering by it gives 7.33 × 0.13 eV = 0.95 eV. This exceeds a barrier of 0.70 eV, a rough typical value for hafnia, and would leave no barrier at all.

The derivation of (2) shows the fault. The local field can make the effective charge vary along the path, but equation (1) fixes the work over the whole jump by the charge q and the macroscopic field, and inversion divides it equally. On a path with an inversion centre the term linear in F therefore has no room for a Lorentz factor, and local polarization can enter only through δ. Without the inversion centre the work is not divided equally, and a varying effective charge does change the linear term.

An example makes this concrete. Let the effective charge be q[1 + cos(2πx/a)], which is 2q in the wells and zero at the saddle. The work from 0 to a/2 is F times the integral of this charge:

qF[x + (a/2π) sin(2πx/a)] between 0 and a/2 = qFa/2.

The oscillating part drops out, and the first-order lowering is still 0.13 eV. A charge q[1 + sin(2πx/a)], which lacks the symmetry about the midpoint, does the same work over the whole jump but collects qFa(1/2 + 1/π) = 0.21 eV before the saddle, a first-order factor of about 3750.

**How large is the even correction?**

The size of δ needs a model of the barrier. Take a cosine of height E = 0.70 eV and a uniform charge, with f = qF and κ = 2π/a:

U(x) = (E/2)(1 − cos κx) − fx.

The extrema obey U′ = (Eκ/2) sin κx − f = 0, or

sin κx = 2f/(Eκ) = fa/(πE) ≡ g.

With θ = arcsin g, the well lies at κx = θ and the saddle at κx = π − θ. The field moves them towards each other. Since cos(π − θ) = −cos θ, the barrier is

W₊ = (E/2)(cos θ + cos θ) − f(π − 2θ)/κ
= E cos θ − fa/2 + faθ/π.

Now fa/π = gE and cos θ = √(1 − g²), so

W₊ = E[√(1 − g²) + g arcsin g] − qFa/2.  (5)

Comparison with (2) gives δ = E[√(1 − g²) + g arcsin g − 1]. For small g the bracket is (1 − g²/2) + g² − 1 = g²/2, so δ ≈ Eg²/2. It is positive: the shorter path from well to saddle collects less work than qFa/2, by about Eg², while the cosine part of the barrier between the displaced points falls by only about Eg²/2.

The curvature in the well is (Eκ²/2) cos θ, so the attempt frequency is multiplied by (1 − g²)^(1/4). The corrected enhancement is

Γ₊(F)/Γ(0) ≈ exp(u − δ/kT)(1 − g²)^(1/4).  (6)

For the example,

g = 0.26/(π × 0.70) = 0.118,

δ = 0.0049 eV,  δ/kT = 0.19,

Γ₊(F)/Γ(0) ≈ 153 × 0.827 × 0.996 ≈ 126.

Direct numerical integration of (3) for the tilted cosine gives 125.88, and (6) gives 125.92, so the harmonic approximation is adequate here. The correction lowers the leading answer by about 18 percent. In this model the barrier vanishes at g = 1. As g is proportional to F, this happens at 5/0.118 ≈ 42 MV/cm, so the example is far from that limit.

The correction depends on the model. The field force f displaces the well and lowers it by f²/(2K); it displaces the saddle, which has the curvature −K, and raises it by the same amount. The sum is f²/K, and with K = Eκ²/2 this is the Eg²/2 found above. For the varying charge of the last section, the force is 2f in the well and zero at the saddle. The sum is then (2f)²/(2K) = 2f²/K, twice as large. The numerical barrier gives δ = 0.0097 eV, and with the barrier change alone the enhancement is 105. The value 153 belongs to the leading order; 126 and 105 belong to two particular models of what follows it.

The absolute rates show what the factor means in time. With the mass of an oxygen ion, 16 u, the cosine well has the attempt frequency 5.6 × 10¹² Hz. The rate (3) is 9.6 per second for one direction at zero field and about 1200 per second forward in the field. The mean waiting time for that jump falls from about 0.1 s to 0.8 ms. These times depend exponentially on the rough barrier of 0.70 eV, whereas the leading enhancement doesn't contain it.

**Quantum motion**

For the cosine, the well and the barrier top have curvatures of equal size, and the quantum scale is y = ħω/kT = 0.894 with ω = 2πν. The classical partition function of the well is 1/y. The quantum one is

Σ exp[−y(n + 1/2)] = 1/[2 sinh(y/2)].

The rate contains the inverse of the partition function, so the well multiplies it by sinh(y/2)/(y/2).

At a parabolic barrier top, a particle with energy t·kT relative to the top is transmitted with the probability 1/[1 + exp(−2πt/y)]. The thermal average replaces the classical value 1 by

∫ exp(−t)/[1 + exp(−2πt/y)] dt, from −∞ to ∞.

The substitution z = exp(−2πt/y) turns this into

(y/2π) ∫₀^∞ z^(y/2π − 1)/(1 + z) dz = (y/2π) · π/sin(y/2) = (y/2)/sin(y/2),

valid for y < 2π. The product of the two factors is sinh(y/2)/sin(y/2) = 1.069. Tunnelling and zero-point motion thus raise the zero-field rate by 7 percent in this approximation. In the field, y changes by the factor 0.996, and the enhancement changes by −0.05 percent. The quantum factors nearly cancel in the ratio.

**When the conditions change**

*Saddle off centre.* Without the inversion centre, let the zero-field well and saddle lie at x_w and x_s. Both are extrema, so their displacement changes the energies only in second order, and for a uniform charge the first-order lowering is qF(x_s − x_w). As an example, add −0.05 eV × sin(2κx) to the cosine. The distance from well to saddle becomes 0.109 nm, or 0.42 of the jump, and the enhancement from the first-order barrier lowering alone is 68. For the jump in the opposite sense along the same path, with the field reversed too, the distance is the remaining 0.58 of the jump and the factor is 23 300/68 ≈ 340. At this order the product of the two factors is still exp(2u), because the total work is unchanged. On such a path the attempt frequency also changes in first order, here by about 3 percent, upward for the first jump and downward for the second.

*Field along [111].* The jumps run along the cube edges, and the field component along each is F/√3. The exponent falls to 5.029/√3 = 2.90, and each of the three forward jumps is enhanced by 18 in leading order. No symmetry operation of the tetrahedral oxygen site reverses a field along [111], so the polarization part need not be even in F. The site has no dipole direction, however, so the term linear in F is still half the work.

*Captured electron.* If the vacancy captures one electron and keeps it, its charge is e, the exponent is halved, and the factor is 12. This compares each charge state with its own zero-field rate; the barrier itself may also differ between charge states.

*Higher temperature.* At 398 K, with the field held fixed, the leading enhancement is 44. The forward rate itself still rises with temperature, since a barrier of about 0.70 − 0.13 + 0.005 = 0.575 eV remains. The field merely matters less beside the thermal energy.

*Another vacancy nearby.* A second vacancy of charge 2e at a distance of 3 nm, treated as a point charge in a medium of relative permittivity 20, produces a field of 0.16 MV/cm. Treated as uniform over the short jump, this field multiplies the rate by 1.17 if it points along the jump; if it points against the jump, it divides the rate by the same factor.

**Comparison with a real gate stack**

The parameters are rough values for hafnium oxide: a jump of 0.26 nm between neighbouring oxygen sites, a barrier of 0.70 eV and a relative permittivity of 20. The field of 5 MV/cm is high, near the breakdown of films several nanometres thick. Real films are often amorphous or have crystal structures of lower symmetry than fluorite, so their jumps need not have a central saddle or lie along the field. For a uniform charge, the cases above move the factor from 153 to 68 or 18, or raise it to about 340. These are examples, not bounds: without a central saddle, an effective charge that varies along the path can move the factor much further.

A gate stack usually also contains a thin interlayer of silicon dioxide, with a relative permittivity of 3.9. If there is no sheet charge at the interface, the displacement is continuous, and the interlayer field is

5 MV/cm × 20/3.9 = 25.6 MV/cm.

For 5 nm of high-k oxide on 1 nm of silicon dioxide, the voltage across the two layers would be 2.50 V + 2.56 V = 5.06 V. The interlayer field is well above 15 MV/cm, a rough breakdown value for such a thin layer. If that value is taken as the limit, the field in the high-k oxide can't exceed

15 MV/cm × 3.9/20 = 2.925 MV/cm,

and the leading enhancement is then 19. The factor near 150 therefore suits a capacitor with metal electrodes and no interlayer better than this stack, and even there the oxide works close to breakdown. Trapped charge at the interface would change the division of the field, and with it this limit.

The numerical output below lists the values used here with further digits.

Computed results

```
Vacancy charge: 2 e
Jump distance: 0.26 nm
Field: 5.00 MV/cm = 0.50 V/nm
Temperature: 300 K
Thermal energy kT: 0.025852 eV
Work over the full jump: 0.2600 eV
Barrier lowering: 0.1300 eV
Exponent u: 5.0286
Leading forward enhancement: 152.72
Leading backward factor: 0.006548
Forward/backward ratio: 23324
Rough migration barrier: 0.70 eV
Moving ion mass: 15.999 u
Cosine tilt parameter g: 0.11823
Even barrier shift, cosine: 0.00490 eV
Attempt-frequency field factor: 0.99649
Corrected formula enhancement: 125.92
Quadrature enhancement: 125.88
Attempt frequency: 5.588e+12 Hz
Zero-field rate, quadrature: 9.629 1/s
Forward rate, quadrature: 1212.1 1/s
Backward rate, quadrature: 0.05197 1/s
Even shift, rippled charge: 0.00974 eV
Enhancement, rippled charge, barrier only: 104.78
Skewed well-to-saddle distance: 0.1091 nm
Same as fraction of jump: 0.4196
First-order enhancement, skewed path: 68.01
Enhancement, field along [111]: 18.23
Enhancement after one-electron capture: 12.36
Enhancement at 398.15 K: 44.21
Neighbour vacancy distance: 3.0 nm
Neighbour field: 0.1600 MV/cm
Extra factor if neighbour field helps: 1.1746
Quantum ratio hbar*omega/kT: 0.8939
Quantum factor on zero-field rate: 1.0689
Quantum change of enhancement: -0.0467 percent
High-k relative permittivity: 20.0
Lorentz factor: 7.333
Wrong Lorentz-scaled lowering: 0.9533 eV
SiO2 relative permittivity: 3.9
SiO2 interlayer field: 25.64 MV/cm
Voltage, 5 nm high-k on 1 nm SiO2: 5.064 V
Rough SiO2 breakdown field: 15.0 MV/cm
Allowed high-k field: 2.925 MV/cm
Enhancement at allowed field: 18.95
```
